**COCG, its BiCG origin and its breakdowns**

The program solves $Ax=b$ with $A=zI-H$, $z=E+i\eta$ and $H^T=H$; $r_k$ and $p_k$ are the residuals and search directions. It asserts that BiCG started from the shadow residual $\bar b$ keeps each shadow residual conjugate to $r_k$, that its iterates agree with COCG and with an explicit Petrov-Galerkin projection, and that the conjugate relation fails for a complex Hermitian $H$. For a real six-level $H$ it compares the residuals, $r_k^Tr_k$ and $p_k^TAp_k$ with formulas built from the bilinear moments $b^TH^jb$. Symbolic algebra confirms a nonzero, self-orthogonal second residual in a three-level model for general $z$, and a two-level case shows the separate pivot failure. In a two-dimensional well, the run shown for a real Gaussian source converges in 87 steps, although its residual norm rises in 14 of them; both counts can shift by a few with the order of the floating-point operations. A source proportional to $(x+iy)$ times a Gaussian is self-orthogonal from the start. Solving for its real and imaginary parts separately takes 35 and 36 steps and gives a spectral weight of 0.419 eV$^{-1}$, with the underlying Green's function element asserted to agree with diagonalization.

## Check in Python

```python
"""COCG for A x = b, A = z I - H, z = E + i eta, H = H^T.
Claims tested:
 * BiCG started with shadow residual conj(b) keeps shadow = conj(residual),
   so its scalars become r^T r and p^T A p (no conjugation): this is COCG.
 * For real H: r_k = pi_k(H) b / pi_k(z), r_k^T r_k = h_k / pi_k(z)^2,
   p_k^T A p_k = h_k pi_{k+1}(z) / pi_k(z)^3, where pi_k are monic polynomials
   orthogonal under b^T f(H) g(H) b and h_k = b^T pi_k(H)^2 b.
 * r^T r = 0 with r != 0 is a breakdown; it cannot occur for real H and real b.
Energies are in eV, lengths in angstrom, sources b are dimensionless.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const

norm = np.linalg.norm


def cocg(A, b, steps, tol=0.0):
    x = np.zeros(len(b), complex)
    r = b.astype(complex)
    p = r.copy()
    rho = r @ r
    out = SimpleNamespace(x=[x], r=[r], p=[p], rho=[rho], pivot=[], beta=[])
    for _ in range(steps):
        Ap = A @ p
        pivot = p @ Ap
        alpha = rho / pivot
        x = x + alpha * p
        r = r - alpha * Ap
        rho_new = r @ r
        beta = rho_new / rho
        p = r + beta * p
        rho = rho_new
        out.x.append(x)
        out.r.append(r)
        out.p.append(p)
        out.rho.append(rho)
        out.pivot.append(pivot)
        out.beta.append(beta)
        if norm(r) <= tol * norm(b):
            break
    return out


def bicg(A, b, shadow, steps):
    """General BiCG with explicit shadow recurrence in A^dagger."""
    x = np.zeros(len(b), complex)
    r, s = b.astype(complex), shadow.astype(complex)
    p, q = r.copy(), s.copy()
    xs, rs, ss = [x], [r], [s]
    for _ in range(steps):
        Ap = A @ p
        old = np.vdot(s, r)
        alpha = old / np.vdot(q, Ap)
        x = x + alpha * p
        r = r - alpha * Ap
        s = s - np.conj(alpha) * (A.conj().T @ q)
        beta = np.vdot(s, r) / old
        p = r + beta * p
        q = s + np.conj(beta) * q
        xs.append(x)
        rs.append(r)
        ss.append(s)
    return xs, rs, ss


def krylov_basis(A, b, k):
    Q = [b / norm(b)]
    while len(Q) < k:
        w = A @ Q[-1]
        for _ in range(2):
            for v in Q:
                w = w - v * np.vdot(v, w)
        Q.append(w / norm(w))
    return np.array(Q).T


# ---- BiCG reduces to COCG for complex symmetric A, not for Hermitian H ----
rng = np.random.default_rng(7)
n = 12
M = rng.normal(size=(n, n))
S = (M + M.T) / 2
K = (M - M.T) / 2
z_test = 0.3 + 0.7j
b_test = rng.normal(size=n) + 1j * rng.normal(size=n)
A_sym = z_test * np.eye(n) - (S - 1j * np.diag(rng.uniform(0, 1, n)))
A_her = z_test * np.eye(n) - (S + 1j * K)
steps = 6
run = cocg(A_sym, b_test, steps)
xs, rs, ss = bicg(A_sym, b_test, b_test.conj(), steps)
shadow_gap = max(norm(s - r.conj()) / norm(r) for r, s in zip(rs, ss))
assert shadow_gap < 1e-9
assert all(norm(a - c) < 1e-8 * (1 + norm(c)) for a, c in zip(run.x, xs))
for k in range(1, steps + 1):
    Q = krylov_basis(A_sym, b_test, k)
    galerkin = Q @ np.linalg.solve(Q.T @ A_sym @ Q, Q.T @ b_test)
    assert norm(galerkin - run.x[k]) < 1e-7 * norm(galerkin)
R = np.array([r / norm(r) for r in run.r]).T
P = np.array([p / norm(p) for p in run.p]).T
off = ~np.eye(steps + 1, dtype=bool)
bilinear_off = np.abs(R.T @ R)[off].max()
hermitian_off = np.abs(R.conj().T @ R)[off].max()
direction_off = np.abs(P.T @ A_sym @ P)[off].max()
assert bilinear_off < 1e-8 and direction_off < 1e-7
assert hermitian_off > 1e-2
_, rh, sh = bicg(A_her, b_test, b_test.conj(), 1)
hermitian_gap = norm(sh[1] - rh[1].conj()) / norm(rh[1])
assert hermitian_gap > 1e-2
res_sym = norm(b_test - A_sym @ cocg(A_sym, b_test, n).x[-1]) / norm(b_test)
res_her = norm(b_test - A_her @ cocg(A_her, b_test, n).x[-1]) / norm(b_test)
assert res_sym < 1e-6 and res_her > 1e-3

# ---- Polynomial formulas from bilinear moments, real H ----
m = 6
H6 = S[:m, :m]
A6 = z_test * np.eye(m) - H6


def moment_data(b, kmax):
    mu = [b @ np.linalg.matrix_power(H6, j) @ b for j in range(2 * kmax + 1)]

    def hankel(k):
        return np.array([[mu[i + j] for j in range(k)] for i in range(k)])

    polys, h = [np.array([1.0])], [mu[0]]
    for k in range(1, kmax + 1):
        low = np.linalg.solve(hankel(k), -np.array(mu[k:2 * k]))
        polys.append(np.concatenate(([1.0], low[::-1])))
        h.append(np.linalg.det(hankel(k + 1)) / np.linalg.det(hankel(k)))
    return polys, h


root_imag = {}
for name, b6 in (("real", b_test.real[:m]), ("complex", b_test[:m])):
    polys, h = moment_data(b6, 4)
    r6 = cocg(A6, b6, 4)
    val = [np.polyval(c, z_test) for c in polys]
    for k in range(5):
        vec = np.zeros(m, complex)
        for c in polys[k]:
            vec = H6 @ vec + c * b6
        assert norm(vec / val[k] - r6.r[k]) < 1e-6 * norm(r6.r[k])
        assert abs(h[k] / val[k]**2 - r6.rho[k]) < 1e-6 * norm(r6.r[k])**2
        if k < 4:
            pred = h[k] * val[k + 1] / val[k]**3
            assert abs(pred - r6.pivot[k]) < 1e-6 * abs(pred)
    root_imag[name] = max(np.abs(np.roots(c).imag).max() for c in polys[1:])
    if name == "real":
        assert min(h) > 0
assert root_imag["real"] < 1e-6 and root_imag["complex"] > 1e-3

# ---- Symbolic breakdown at the second residual, for arbitrary z ----
z = sp.symbols("z")
levels = sp.diag(-1, 0, 1)
b3 = sp.Matrix([sp.sqrt(5), sp.sqrt(5), sp.I])
A3 = z * sp.eye(3) - levels
alpha3 = sp.simplify((b3.T * b3)[0] / (b3.T * A3 * b3)[0])
r3 = (b3 - alpha3 * A3 * b3).applyfunc(sp.simplify)
rho3 = sp.simplify((r3.T * r3)[0])
pivot3 = sp.simplify((r3.T * A3 * r3)[0])
mu3 = [sp.simplify((b3.T * levels**j * b3)[0]) for j in range(5)]
D2 = sp.Matrix(2, 2, lambda i, j: mu3[i + j]).det()
D3 = sp.Matrix(3, 3, lambda i, j: mu3[i + j]).det()
assert rho3 == 0 and pivot3 != 0 and D2 == 0 and D3 != 0
z3 = 0.5 + 0.2j
r3_num = np.array([complex(c.subs(z, z3)) for c in r3])
assert norm(r3_num) > 0.1

# Pivot breakdown in two levels: b^T b != 0 but b^T A b = 0
b2 = np.array([1.0, np.exp(0.25j * np.pi)])
A2 = 1j * np.eye(2) - np.diag([-1.0, 1.0])
assert abs(b2 @ b2) > 1 and abs(b2 @ A2 @ b2) < 1e-14

# ---- Electron in a two-dimensional well ----
N, spacing, E, eta = 17, 0.5, 5.0, 0.5
k_iso, k_y = 0.6, 0.9
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
hartree = const.physical_constants["Hartree energy in eV"][0]
grid = (np.arange(N) - N // 2) * spacing
X, Y = [g.ravel() for g in np.meshgrid(grid, grid, indexing="ij")]
T1 = kin / spacing**2 * (2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1))
T2 = np.kron(T1, np.eye(N)) + np.kron(np.eye(N), T1)
H_iso = T2 + np.diag(0.5 * k_iso * (X**2 + Y**2))
H_ani = T2 + np.diag(0.5 * (k_iso * X**2 + k_y * Y**2))
zc = E + 1j * eta
A_iso = zc * np.eye(N * N) - H_iso
A_ani = zc * np.eye(N * N) - H_ani
levels_ani, modes = np.linalg.eigh(H_ani)

# Real source: no breakdown, second-order Green's function error
width_real, x_c, y_c = 0.8, 0.7, -0.4
g = np.exp(-((X - x_c)**2 + (Y - y_c)**2) / (2 * width_real**2))
g /= norm(g)
real_run = cocg(A_ani, g, 2000, 1e-10)
x_direct = np.linalg.solve(A_ani, g.astype(complex))
true_res = norm(g - A_ani @ real_run.x[-1])
assert true_res < 1e-8
assert norm(real_run.x[-1] - x_direct) < 1e-7 * norm(x_direct)
quality = [abs(q) / norm(r)**2 for q, r in zip(real_run.rho, real_run.r)]
early = 15
assert min(quality[:early + 1]) > 1 - 1e-8
res_hist = [norm(r) for r in real_run.r]
r_e = real_run.r[early]
gf_error = g @ (x_direct - real_run.x[early])
gf_formula = r_e @ np.linalg.solve(A_ani, r_e)
assert abs(gf_error - gf_formula) < 1e-6 * abs(gf_error)

# Complex source (x + i y) times Gaussian: self-orthogonal at once
width_c = 1.2
gauss = np.exp(-(X**2 + Y**2) / (2 * width_c**2))
u, v = X * gauss, Y * gauss
u, v = u / norm(u), v / norm(v)
b = (u + 1j * v) / np.sqrt(2)
iso_moments, w = [], b.copy()
for _ in range(7):
    iso_moments.append(abs(b @ w) / norm(w))
    w = A_iso @ w
assert max(iso_moments) < 1e-11
m0, m1 = b @ b, b @ A_ani @ b
assert abs(m0) < 1e-13 and abs(m1) > 1e-2

# Near breakdown: next direction is proportional to b^T b
near = []
for eps in (1e-4, 1e-6):
    angle = 0.5 * np.arccos(eps)
    bn = np.cos(angle) * u + 1j * np.sin(angle) * v
    one = cocg(A_ani, bn, 1)
    Ab = A_ani @ bn
    q0, q1, q2 = bn @ bn, bn @ Ab, Ab @ Ab
    p_pred = q0 * q2 / q1**2 * bn - q0 / q1 * Ab
    assert norm(one.p[1] - p_pred) < 1e-3 * norm(p_pred)
    assert abs(one.beta[0] + 1 - q0 * q2 / q1**2) < 1e-8
    near.append((eps, norm(one.p[1]) / norm(one.r[1])))
assert abs(near[0][1] / near[1][1] / 100 - 1) < 0.1

# Cure: two real sources
run_u = cocg(A_ani, u, 2000, 1e-10)
run_v = cocg(A_ani, v, 2000, 1e-10)
x_split = (run_u.x[-1] + 1j * run_v.x[-1]) / np.sqrt(2)
split_res = norm(b - A_ani @ x_split)
x_ref = np.linalg.solve(A_ani, b)
assert split_res < 1e-8 and norm(x_split - x_ref) < 1e-7 * norm(x_ref)
green = np.vdot(b, x_split)
green_modes = np.sum(np.abs(modes.T @ b)**2 / (zc - levels_ani))
assert abs(green - green_modes) < 1e-7 * abs(green_modes)
weight = -green.imag / np.pi

print(f"Symmetric test: dimension {n}, steps compared {steps}")
print(f"Largest relative shadow-conjugate gap: {shadow_gap:.1e}")
print(f"Largest off-diagonal normalized r_i^T r_j: {bilinear_off:.1e}")
print(f"Largest off-diagonal normalized r_i^dagger r_j: {hermitian_off:.3f}")
print(f"Hermitian-H control, shadow gap after one step: {hermitian_gap:.3f}")
print(f"Relative residual after {n} steps, symmetric A: {res_sym:.1e}")
print(f"Relative residual after {n} steps, Hermitian H: {res_her:.2e}")
print(f"Largest |Im root| of pi_k, real b: {root_imag['real']:.1e} eV")
print(f"Largest |Im root| of pi_k, complex b: {root_imag['complex']:.3f} eV")
print("Three levels (eV):", list(levels.diagonal()), " b:", list(b3))
print("Three-level moments mu_0..mu_4 (eV^j):", mu3)
print("Hankel determinants D2 (eV^2), D3 (eV^6):", D2, D3)
print("alpha_0 (1/eV, z in eV):", alpha3)
print("r_1 (dimensionless, z in eV):", list(r3))
print("r_1^T r_1:", rho3, "  r_1^T A r_1 (eV):", pivot3)
print(f"Norm of r_1 at z = {z3} eV: {norm(r3_num):.4f}")
print(f"Two-level pivot failure at z = i eV: |b^T b| = {abs(b2 @ b2):.4f}")
print(f"Two-level |b^T A b|: {abs(b2 @ A2 @ b2):.1e} eV")
print(f"Well grid: {N} x {N} points, spacing {spacing} angstrom")
print(f"Hard-wall box side: {(N + 1) * spacing:.1f} angstrom")
print(f"hbar^2/(2m): {kin:.4f} eV angstrom^2")
print(f"E = {E} eV, eta = {eta} eV")
print(f"Isotropic spring constant: {k_iso} eV/angstrom^2")
print(f"Anisotropic spring constants x, y: {k_iso}, {k_y} eV/angstrom^2")
print("Lowest four anisotropic levels (eV):", np.round(levels_ani[:4], 4))
print(f"Highest level: {levels_ani[-1]:.2f} eV")
print(f"Number of levels below E: {np.sum(levels_ani < E)}")
print(f"Real Gaussian: width {width_real}, centre ({x_c}, {y_c}) angstrom")
print(f"Real source COCG steps to 1e-10: {len(real_run.pivot)}")
print(f"Real source true relative residual: {true_res:.1e}")
print(f"Largest relative residual during run: {max(res_hist):.3f}")
print(f"Residual norm increases: {np.sum(np.diff(res_hist) > 0)} steps")
print(f"1 - min |r^T r|/||r||^2, first {early} steps:"
      f" {1 - min(quality[:early + 1]):.1e}")
print(f"Min |r^T r|/||r||^2 over full run: {min(quality):.6f}")
print(f"Residual norm at step {early}: {norm(r_e):.3e}")
print(f"|b^T(x-x_k)| at step {early}: {abs(gf_error):.3e} 1/eV")
print(f"|r_k^T A^-1 r_k| at step {early}: {abs(gf_formula):.3e} 1/eV")
print(f"Complex source Gaussian width: {width_c} angstrom")
print(f"Complex source |b^T b|: {abs(m0):.1e}, b^dagger b: {norm(b)**2:.4f}")
print(f"Isotropic largest normalized |b^T A^j b|, j=0..6:"
      f" {max(iso_moments):.1e}")
print(f"Anisotropic |b^T A b|: {abs(m1):.4f} eV")
for eps, ratio in near:
    print(f"Near breakdown b^T b = {eps:.0e}: ||p_1||/||r_1|| = {ratio:.3e}")
print(f"Split solve steps, real and imaginary parts:"
      f" {len(run_u.pivot)}, {len(run_v.pivot)}")
print(f"Split solution true relative residual: {split_res:.1e}")
print(f"b^dagger G b, split COCG: {green:.6f} 1/eV")
print(f"b^dagger G b, diagonalization: {green_modes:.6f} 1/eV")
print(f"Spectral weight: {weight:.6f} 1/eV = {weight * hartree:.4f} 1/hartree")
print("success")
```

It prints:

```
Symmetric test: dimension 12, steps compared 6
Largest relative shadow-conjugate gap: 2.7e-15
Largest off-diagonal normalized r_i^T r_j: 3.6e-15
Largest off-diagonal normalized r_i^dagger r_j: 0.926
Hermitian-H control, shadow gap after one step: 1.720
Relative residual after 12 steps, symmetric A: 1.8e-14
Relative residual after 12 steps, Hermitian H: 3.14e+01
Largest |Im root| of pi_k, real b: 0.0e+00 eV
Largest |Im root| of pi_k, complex b: 1.052 eV
Three levels (eV): [-1, 0, 1]  b: [sqrt(5), sqrt(5), I]
Three-level moments mu_0..mu_4 (eV^j): [9, -6, 4, -6, 4]
Hankel determinants D2 (eV^2), D3 (eV^6): 0 -100
alpha_0 (1/eV, z in eV): 3/(3*z + 2)
r_1 (dimensionless, z in eV): [-sqrt(5)/(3*z + 2), 2*sqrt(5)/(3*z + 2), 5*I/(3*z + 2)]
r_1^T r_1: 0   r_1^T A r_1 (eV): 30/(3*z + 2)**2
Norm of r_1 at z = (0.5+0.2j) eV: 1.9913
Two-level pivot failure at z = i eV: |b^T b| = 1.4142
Two-level |b^T A b|: 2.3e-16 eV
Well grid: 17 x 17 points, spacing 0.5 angstrom
Hard-wall box side: 9.0 angstrom
hbar^2/(2m): 3.8100 eV angstrom^2
E = 5.0 eV, eta = 0.5 eV
Isotropic spring constant: 0.6 eV/angstrom^2
Anisotropic spring constants x, y: 0.6, 0.9 eV/angstrom^2
Lowest four anisotropic levels (eV): [2.3918 4.6557 5.0521 7.2582]
Highest level: 124.15 eV
Number of levels below E: 2
Real Gaussian: width 0.8, centre (0.7, -0.4) angstrom
Real source COCG steps to 1e-10: 87
Real source true relative residual: 8.2e-11
Largest relative residual during run: 4.188
Residual norm increases: 14 steps
1 - min |r^T r|/||r||^2, first 15 steps: 4.4e-16
Min |r^T r|/||r||^2 over full run: 0.999995
Residual norm at step 15: 6.494e-01
|b^T(x-x_k)| at step 15: 3.068e-02 1/eV
|r_k^T A^-1 r_k| at step 15: 3.068e-02 1/eV
Complex source Gaussian width: 1.2 angstrom
Complex source |b^T b|: 1.5e-18, b^dagger b: 1.0000
Isotropic largest normalized |b^T A^j b|, j=0..6: 7.4e-17
Anisotropic |b^T A b|: 0.1080 eV
Near breakdown b^T b = 1e-04: ||p_1||/||r_1|| = 3.503e-03
Near breakdown b^T b = 1e-06: ||p_1||/||r_1|| = 3.497e-05
Split solve steps, real and imaginary parts: 35, 36
Split solution true relative residual: 7.4e-11
b^dagger G b, split COCG: 0.240844-1.315993j 1/eV
b^dagger G b, diagonalization: 0.240844-1.315993j 1/eV
Spectral weight: 0.418894 1/eV = 11.3987 1/hartree
success
```
